Dear Marta,

A metal loop threaded by a static magnetic flux can carry a current in thermal equilibrium. Six problems, each followed by its solution, lead to a ceiling on that current and then to a model of your gold loop.

The electron has charge $-e$ with $e>0$ and mass $m$, and SI units are used. A coordinate $x$ runs around a ring of circumference $L$, and current is positive towards increasing $x$. A flux $\Phi$ threads the ring, and $f=e\Phi/h$ counts it in units of $h/e$. For $N$ electrons in one dimension I take
\begin{equation}
H=\sum_{j=1}^{N}\frac{\pi_j^2}{2m}+V(x_1,\dots,x_N),\qquad \pi_j=p_j+\frac{e\Phi}{L}.
\label{eq:H}
\end{equation}
Here $V$ is a real function of the positions, periodic with period $L$ in each of them. It may contain the lattice, impurities and the interaction between electrons. It contains no momenta, so spin--orbit coupling is left out. The total kinetic momentum is $P=\sum_j\pi_j$.

\bigskip
\textbf{Problem 1. What does a twist cost?} Let $\psi$ be any normalised state with mean energy $E$. Find the mean energy of $U_q\psi$, where
\begin{equation}
U_q=\exp\Bigl(\frac{2\pi i q}{L}\sum_{j=1}^{N}x_j\Bigr),
\end{equation}
and state which values of $q$ are allowed.

\textbf{Solution.} Moving one electron once around the ring multiplies $U_q$ by $e^{2\pi i q}$. The new state is single-valued if $\psi$ is, provided that $q$ is an integer. Since $U_q$ is symmetric in the electrons, the antisymmetry of $\psi$ survives as well.

The operator $U_q$ commutes with every position, hence with $V$. It shifts each momentum:
\begin{equation}
U_q^\dagger\,\pi_j\,U_q=\pi_j+\frac{2\pi\hbar q}{L}.
\end{equation}
Squaring this and summing over the electrons gives
\begin{equation}
E_q=E+\frac{2\pi\hbar q}{mL}\langle P\rangle+\frac{N}{2m}\Bigl(\frac{2\pi\hbar q}{L}\Bigr)^2 .
\label{eq:twist}
\end{equation}
The potential has dropped out of the difference $E_q-E$. The linear term changes sign with $q$, while the quadratic term does not.

\bigskip
\textbf{Problem 2. The ceiling in one dimension.} Show that the equilibrium current of the Hamiltonian (\ref{eq:H}) is bounded, first in a ground state and then at temperature $T$.

\textbf{Solution.} Let $\psi$ be a ground state. The variational principle demands $E_q\ge E$ for $q=+1$ and for $q=-1$. Of these two conditions, one has a negative linear term whenever $\langle P\rangle\neq0$, and it yields
\begin{equation}
|\langle P\rangle|\le\frac{N\pi\hbar}{L}.
\label{eq:P}
\end{equation}
A larger integer $|q|$ would give $|q|N\pi\hbar/L$ on the right, which is weaker.

In equilibrium the density is constant in time, so by continuity the same current passes every point of the ring. It therefore equals its average over $x$, namely $I=-e\langle P\rangle/(mL)$. With the line density $n_1=N/L$,
\begin{equation}
|I|\le\frac{\pi e\hbar N}{mL^2}=\frac{\pi e\hbar n_1}{mL}.
\label{eq:I1}
\end{equation}
At fixed line density the ceiling falls as $1/L$.

For $T>0$ the Gibbs state $\rho$ minimises the free energy $\mathrm{Tr}(\rho H)+k_BT\,\mathrm{Tr}(\rho\ln\rho)$ among all density operators. Use $U_q\rho U_q^\dagger$ as the competitor. A unitary transformation leaves the entropy term unchanged, so the free energy changes by the same two terms as the energy in (\ref{eq:twist}). The bounds (\ref{eq:P}) and (\ref{eq:I1}) follow again. If the electron number is set by a chemical potential instead, the twist leaves $N$ unchanged, and the argument holds for the grand potential with $N$ replaced by $\langle N\rangle$.

\bigskip
\textbf{Problem 3. Can the ceiling be reached?} Take spinless free electrons, $V=0$, at $T=0$. Find the flux at which their current approaches the bound.

\textbf{Solution.} The one-electron states are plane waves with kinetic momentum $2\pi\hbar(l+f)/L$ for integer $l$, and their energies are proportional to $(l+f)^2$.

Let $N=2J+1$ be odd and $|f|<1/2$. The lowest $N$ states are $l=-J,\dots,J$, so
\begin{equation}
\langle P\rangle=\frac{2\pi\hbar}{L}\sum_{l=-J}^{J}(l+f)=\frac{2\pi\hbar}{L}Nf .
\end{equation}
As $f$ approaches $1/2$ from below, $\langle P\rangle$ tends to $N\pi\hbar/L$, which is the bound (\ref{eq:P}).

Let $N=2J$ be even and $0<f<1$. The lowest states are now $l=-J,\dots,J-1$, and the sum gives $\langle P\rangle=(2\pi\hbar/L)N(f-1/2)$. Its magnitude tends to the bound as $f$ approaches 0 from above.

With $k_F=\pi n_1$ and $v_F=\hbar k_F/m$ for spinless electrons, the limiting current is
\begin{equation}
|I|=\frac{\pi e\hbar n_1}{mL}=\frac{e v_F}{L}.
\end{equation}
The constant in (\ref{eq:I1}) therefore cannot be lowered without further premises. The flux matters too: at $f=0$ and odd $N$ the same electrons carry no current.

\bigskip
\textbf{Problem 4. A loop with width and thickness.} Your loop is a flat ring, so electrons near its inner edge travel a shorter way round. Replace (\ref{eq:I1}) by a bound for a loop that occupies $r_1<r<r_2$ and has thickness $t$.

\textbf{Solution.} Use cylindrical coordinates $(r,\varphi,z)$ about the axis of the loop. The kinetic momentum becomes the vector $\boldsymbol{\pi}_j=\mathbf p_j+e\mathbf A(\mathbf r_j)$ with a static $\mathbf A$, and $V$ is again a real function of the positions. The walls confine the electrons, so the axis $r=0$ is excluded and the twist
\begin{equation}
U_\pm=\exp\Bigl(\pm i\sum_j\varphi_j\Bigr)
\end{equation}
is smooth and single-valued wherever there are electrons. It shifts $\boldsymbol{\pi}_j$ by $\pm\hbar\hat{\boldsymbol\varphi}_j/r_j$.

Define the angular velocity operator $\omega_j=\hat{\boldsymbol\varphi}_j\cdot\boldsymbol{\pi}_j/(m r_j)$. The field $\hat{\boldsymbol\varphi}/r$ has zero divergence, so the order of factors in the cross term does not matter. The variational principle reads
\begin{equation}
0\le\pm\hbar\Bigl\langle\sum_j\omega_j\Bigr\rangle+\frac{\hbar^2}{2m}\Bigl\langle\sum_j\frac1{r_j^2}\Bigr\rangle .
\end{equation}
The current through a half-plane of constant $\varphi$ is the same for every $\varphi$, by continuity and because nothing crosses the walls. Averaging it over $\varphi$ gives $I=-(e/2\pi)\langle\sum_j\omega_j\rangle$. Hence
\begin{equation}
|I|\le\frac{e\hbar}{4\pi m}\Bigl\langle\sum_j\frac1{r_j^2}\Bigr\rangle\le\frac{e\hbar N}{4\pi m r_1^2}.
\label{eq:ring}
\end{equation}
The second form needs the electron number and the inner radius, but not the density profile.

If the electron density $n$ is uniform, the sum becomes $2\pi n t\int_{r_1}^{r_2}dr/r$, and
\begin{equation}
|I|\le I_{\max}=\frac{e\hbar n t}{2m}\ln\frac{r_2}{r_1}.
\label{eq:log}
\end{equation}
For a narrow loop, $r_2-r_1\ll r_1$, let $S=(r_2-r_1)t$ be the cross-section and $L=\pi(r_1+r_2)$ the mean circumference. The logarithm then tends to $2\pi(r_2-r_1)/L$, and the ceiling becomes
\begin{equation}
I_{B}=\frac{\pi e\hbar n S}{mL}.
\label{eq:thin}
\end{equation}
The mean current density $I_B/S$ falls as $1/L$ at fixed $n$.

\bigskip
\textbf{Problem 5. Many channels.} Straighten the narrow loop into a clean wire of cross-section $S$ with periodic ends. Fill it with non-interacting electrons of both spins at $T=0$ and a fixed Fermi wavenumber $k_F$. How does the current compare with $I_B$ when the channels are not in step?

\textbf{Solution.} A channel $i$ is a transverse standing wave with wavenumber $q_i<k_F$. Along the wire its states are filled up to $k_i=\sqrt{k_F^2-q_i^2}$. Put $\kappa=k_iL/2\pi$ and take $0<f<1/2$. For one spin the filled states satisfy $|l+f|\le\kappa$. With $\{\,\cdot\,\}$ for the fractional part, the highest and lowest values of $l+f$ are
\begin{equation}
\kappa-a,\quad -(\kappa-b),\qquad a=\{\kappa-f\},\quad b=\{\kappa+f\}.
\end{equation}
There are $N_i=2\kappa+1-a-b$ filled states, equally spaced, and their mean is $(b-a)/2$. The momentum of this spin species is therefore
\begin{equation}
P_i=\frac{N_i\pi\hbar}{L}\,\xi_i,\qquad \xi_i=b-a .
\end{equation}
Thus $\xi_i$ is the signed fraction of its own Bloch bound that the channel uses.

Let the fractional parts of $\kappa$ be independent from channel to channel and uniformly distributed; this is a premise of the model. Then $\xi_i=2f$ with probability $1-2f$, and $\xi_i=2f-1$ with probability $2f$. The mean and the variance are
\begin{equation}
\overline{\xi_i}=0,\qquad \overline{\xi_i^2}=2f(1-2f).
\end{equation}

For $\kappa\gg1$ we may put $N_i\simeq k_iL/\pi$. With $v_i=\hbar k_i/m$ and two spins, the channel carries $-2ev_i\xi_i/L$. For a large cross-section the sums over channels become integrals over a disc of radius $k_F$ in transverse wavenumber. The channel number and the electron density are
\begin{equation}
M=\frac{Sk_F^2}{4\pi},\qquad n=\frac{k_F^3}{3\pi^2}.
\end{equation}
Over this disc $q^2/k_F^2$ is uniform between 0 and 1, so the average of $v_i$ is $2v_F/3$ and that of $v_i^2$ is $v_F^2/2$, where $v_F=\hbar k_F/m$. If all channels used their full bound with one sign, the current would be
\begin{equation}
\frac{2e}{L}\sum_i v_i=\frac{4M}{3}\,\frac{ev_F}{L}=I_B ,
\end{equation}
which agrees with (\ref{eq:thin}). With independent channels the squares add instead:
\begin{equation}
I_{\rm rms}=\frac{2ev_F}{L}\sqrt{2f(1-2f)}\,\sqrt{\frac M2}.
\label{eq:rms}
\end{equation}
This is largest at $f=1/4$, where
\begin{equation}
I_{\rm rms}=\frac{ev_F}{L}\sqrt{\frac M2},\qquad \frac{I_{\rm rms}}{I_B}=\frac{3}{4\sqrt{2M}} .
\label{eq:ratio}
\end{equation}
At fixed $L$ and $k_F$ the ceiling grows as $M$, and the typical current grows as $\sqrt M$.

\bigskip
\textbf{Problem 6. The gold loop.} Let the loop have inner radius 450 nm, outer radius 550 nm and thickness 50 nm. Find the ceiling and the typical clean-loop current at a quarter flux quantum.

\textbf{Solution.} I represent the metal by mobile electrons of bare mass $m$ in a static local potential, with an assumed uniform density of 60 per cubic nanometre. The currents below belong to this model; they are not measured properties of gold.

The mean circumference is 3142 nm, and the loop holds 942 million mobile electrons. Equation (\ref{eq:log}) gives
\begin{equation}
I_{\max}=5.58\ \mathrm{mA}.
\end{equation}
The narrow-loop formula (\ref{eq:thin}) gives 5.56 mA, lower by 0.33 per cent. If you prefer not to assume a uniform profile, keep the same electron number and use the last form of (\ref{eq:ring}). The ceiling is then 6.87 mA.

For the channels, the assumed density gives $k_F=12.1\ \mathrm{nm}^{-1}$ and 58.4 thousand channels, each with two spins. The unit of current $ev_F/L$ is 71.5 nA. At $f=1/4$ and $T=0$, equation (\ref{eq:ratio}) yields
\begin{equation}
I_{\rm rms}=12.2\ \mu\mathrm{A},
\end{equation}
which is 0.220 per cent of $I_B$.

The two currents answer different questions. The value of $I_{\rm rms}$ needs a clean loop, free electrons and independent channels. The ceiling $I_{\max}$ needs none of these: impurities and interactions may be added to $V$, and the temperature may be raised, as long as the mean density stays uniform at the assumed value. A steady current above $I_{\max}$ in such a loop would therefore not be an equilibrium current of this model.

Yours,

Henrik